\section*{Premises and conventions}

I derive the condition that translation invariance places on the second-order exchange-correlation kernel $g_{xc}$, and then follow it into the dipole response of electrons in a parabolic well. I use Hartree atomic units, in which the electron has charge $-1$. Integrals run over all space.

The system is $N$ electrons in an isotropic well of frequency $\omega_0>0$ and a uniform electric field $\mathbf E(t)$:
\begin{equation}
H(t)=\sum_{j}\Big[-\tfrac12\nabla_j^2+\tfrac12\omega_0^2r_j^2+\mathbf E(t)\cdot\mathbf r_j\Big]+\sum_{j<k}\frac{1}{|\mathbf r_j-\mathbf r_k|}.
\label{eq:H}
\end{equation}
The field is a sum of components $\mathbf E_j(t)\propto e^{-i\omega_jt}$. Each $\omega_j$ has a positive imaginary part $\eta$, so the field vanishes as $t\to-\infty$, when the system is in its ground state. Real frequencies are reached by $\eta\to0$. The dipole moment is $\boldsymbol\mu=-\int\mathbf r\,n\,d\mathbf r$, with $n$ the electron density, and its induced part defines the polarizability $\alpha$ and the hyperpolarizabilities $\beta$ and $\gamma$:
\begin{equation}
\begin{split}
\delta\mu_a={}&\sum_j\alpha_{ab}(\omega_j)E_{jb}+\frac12\sum_{jk}\beta_{abc}(\omega_j,\omega_k)E_{jb}E_{kc}\\
&+\frac16\sum_{jkl}\gamma_{abcd}(\omega_j,\omega_k,\omega_l)E_{jb}E_{kc}E_{ld}+\dots
\end{split}
\label{eq:mu}
\end{equation}
Repeated Cartesian indices are summed, and the coefficients are symmetric under joint exchange of field indices and their frequencies. I write $\omega_\sigma$ for the sum of the frequencies in a given term.

For the Kohn--Sham description I make four assumptions.
\begin{enumerate}
\item The system is spin-unpolarized, with fixed occupations. The exchange-correlation potential is adiabatic: it is the derivative of a functional $E_{xc}[n]$ at the instantaneous density. The same functional determines the ground-state density $n_0$.
\item $E_{xc}$ is unchanged when the density is translated rigidly.
\item $E_{xc}$ has four functional derivatives at and near $n_0$, each symmetric in its arguments. The integrals below converge, and surface terms vanish in integrations by parts. Identities between kernels are read as identities between distributions.
\item The response can be expanded in powers of the field, and at each order the Kohn--Sham equations have a single solution that vanishes as $t\to-\infty$.
\end{enumerate}
The potential and the kernels are
\begin{equation}
\begin{aligned}
v_{xc}(\mathbf r)&=\frac{\delta E_{xc}}{\delta n(\mathbf r)},&
f_{xc}(\mathbf r,\mathbf r_1)&=\frac{\delta v_{xc}(\mathbf r)}{\delta n(\mathbf r_1)},\\
g_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2)&=\frac{\delta f_{xc}(\mathbf r,\mathbf r_1)}{\delta n(\mathbf r_2)},&
h_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2,\mathbf r_3)&=\frac{\delta g_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2)}{\delta n(\mathbf r_3)}.
\end{aligned}
\end{equation}
By the first assumption none of them depends on frequency.

\section*{The translation constraints}

The second assumption says that $E_{xc}[n(\mathbf r-\mathbf u)]=E_{xc}[n(\mathbf r)]$ for every constant vector $\mathbf u$. To first order in $\mathbf u$ the density changes by $-\mathbf u\cdot\nabla n$, and the energy by the integral of $v_{xc}$ times this change. Since $\mathbf u$ is arbitrary,
\begin{equation}
\int v_{xc}(\mathbf r)\,\nabla n(\mathbf r)\,d\mathbf r=0.
\label{eq:zf}
\end{equation}
After an integration by parts the left side is $-\int n\nabla v_{xc}\,d\mathbf r$, the net exchange-correlation force on the electrons.

Equation~\eqref{eq:zf} holds for every density near $n_0$, so I may vary it. I replace $n$ by $n+\epsilon p$, with $p$ an arbitrary test function, and collect the terms linear in $\epsilon$. Both factors of the integrand change:
\begin{equation}
\iint p(\mathbf r)f_{xc}(\mathbf r,\mathbf r_1)\nabla_1n(\mathbf r_1)\,d\mathbf r_1d\mathbf r+\int v_{xc}(\mathbf r)\nabla p(\mathbf r)\,d\mathbf r=0.
\end{equation}
Here $\nabla_k$ acts on $\mathbf r_k$, $\nabla$ acts on $\mathbf r$, and I have used the symmetry of $f_{xc}$ to rename the variables. I move the gradient off $p$ in the second term, which changes its sign. As $p$ is arbitrary,
\begin{equation}
\int f_{xc}(\mathbf r,\mathbf r_1)\nabla_1n(\mathbf r_1)\,d\mathbf r_1=\nabla v_{xc}(\mathbf r).
\label{eq:cf}
\end{equation}

This too holds for every density near $n_0$, and I vary it in the same way. On the left both the kernel and the density gradient change, and on the right the potential changes:
\begin{equation}
\begin{split}
&\iint g_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2)\,p(\mathbf r_1)\nabla_2n(\mathbf r_2)\,d\mathbf r_1d\mathbf r_2
+\int f_{xc}(\mathbf r,\mathbf r_1)\nabla_1p(\mathbf r_1)\,d\mathbf r_1\\
&\qquad=\int\nabla f_{xc}(\mathbf r,\mathbf r_1)\,p(\mathbf r_1)\,d\mathbf r_1.
\end{split}
\label{eq:vary}
\end{equation}
Integration by parts turns the second term into $-\int p\,\nabla_1f_{xc}\,d\mathbf r_1$. I take it to the right side, remove $p$, and set $n=n_0$. This gives the translation constraint on $g_{xc}$:
\begin{equation}
\boxed{\int g_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2)\nabla_2n_0(\mathbf r_2)\,d\mathbf r_2=(\nabla+\nabla_1)f_{xc}(\mathbf r,\mathbf r_1).}
\label{eq:cg}
\end{equation}
It says that an infinitesimal translation of the density changes $f_{xc}$ in the same way as a translation of both its arguments.

The third-order response contains $h_{xc}$, so I need one more member of the sequence. I vary Eq.~\eqref{eq:cg} before setting $n=n_0$. The change of $\nabla_2n$ gives $\int g_{xc}\nabla_2p\,d\mathbf r_2$, which by parts supplies a third gradient on the right:
\begin{equation}
\int h_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2,\mathbf r_3)\nabla_3n_0(\mathbf r_3)\,d\mathbf r_3=(\nabla+\nabla_1+\nabla_2)\,g_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2).
\label{eq:ch}
\end{equation}
The external potential has not entered. Equations~\eqref{eq:cf}, \eqref{eq:cg} and \eqref{eq:ch} therefore hold at any density that meets the differentiability assumption, whether or not it is a ground state of the well.

\section*{The dipole of the interacting electrons}

Before using the constraints I work out the response that follows from Eq.~\eqref{eq:H} directly. Let $\mathbf X(t)$ be the expectation value of the center of mass $N^{-1}\sum_j\mathbf r_j$. By Ehrenfest's theorem $N\ddot{\mathbf X}$ is the expectation value of the total force. The Coulomb forces cancel in pairs, and the force of the well is linear in the coordinates, so the equation closes:
\begin{equation}
\ddot{\mathbf X}+\omega_0^2\mathbf X=-\mathbf E(t).
\label{eq:X}
\end{equation}
In the stationary ground state this gives $\mathbf X=0$. The solution that starts from there is
\begin{equation}
\mathbf X(t)=-\sum_j\chi(\omega_j)\mathbf E_j(t),\qquad\chi(\omega)=\frac{1}{\omega_0^2-\omega^2}.
\label{eq:chi}
\end{equation}
The dipole $-N\mathbf X$ is linear in the field. Comparison with Eq.~\eqref{eq:mu} gives
\begin{equation}
\alpha_{ab}(\omega)=N\chi(\omega)\,\delta_{ab},\qquad\beta_{abc}=0,\qquad\gamma_{abcd}=0.
\label{eq:result}
\end{equation}
In the Kohn--Sham system the pair interaction is replaced by a potential that depends nonlinearly on the density, so the cancellation in pairs is not available. I now show that the translation constraints take its place.

\section*{The potential of a displaced density}

I take as a trial solution the ground-state density carried along by Eq.~\eqref{eq:chi}, $n(\mathbf r,t)=n_0(\mathbf r-\mathbf X(t))$. With $D=\mathbf X(t)\cdot\nabla$, its part of order $k$ in the field is
\begin{equation}
n_k=\frac{(-1)^k}{k!}D^kn_0.
\label{eq:nk}
\end{equation}
The potential is adiabatic, so $t$ is a parameter in this section and $D$ is a derivative along a fixed vector.

I abbreviate the contractions of the kernels at $n_0$ with functions $p,q,\dots$ as $f(p)$, $g(p,q)$ and $h(p,q,\dots)$. For example, $g(p,q)$ is the function of $\mathbf r$ given by $\iint g_{xc}(\mathbf r,\mathbf r_1,\mathbf r_2)p(\mathbf r_1)q(\mathbf r_2)\,d\mathbf r_1d\mathbf r_2$. With $v_0=v_{xc}[n_0]$, the functional Taylor series of the potential, sorted by order in the field, is
\begin{equation}
\begin{aligned}
v_1&=f(n_1),\\
v_2&=f(n_2)+\tfrac12g(n_1,n_1),\\
v_3&=f(n_3)+g(n_1,n_2)+\tfrac16h(n_1,n_1,n_1).
\end{aligned}
\label{eq:vk}
\end{equation}
Next I take the scalar product of each constraint with $\mathbf X$ and contract its free arguments $\mathbf r_1,\mathbf r_2$ with $p,q$. Each gradient on a contracted argument moves onto the test function with a minus sign:
\begin{align}
f(Dn_0)&=Dv_0,\label{eq:a}\\
g(p,Dn_0)&=Df(p)-f(Dp),\label{eq:b}\\
h(p,q,Dn_0)&=Dg(p,q)-g(Dp,q)-g(p,Dq).\label{eq:c}
\end{align}

At first order, Eq.~\eqref{eq:a} gives $v_1=-Dv_0$ at once. At second order I put $p=Dn_0$ in Eq.~\eqref{eq:b} and use Eq.~\eqref{eq:a} in the first term on the right:
\begin{equation}
f(D^2n_0)+g(Dn_0,Dn_0)=D^2v_0.
\label{eq:second}
\end{equation}
By Eqs.~\eqref{eq:nk} and \eqref{eq:vk} the left side is $2v_2$, so $v_2=\tfrac12D^2v_0$.

At third order the same two equations give
\begin{equation}
-6v_3=f(D^3n_0)+3g(Dn_0,D^2n_0)+h(Dn_0,Dn_0,Dn_0).
\end{equation}
Equation~\eqref{eq:c} with $p=q=Dn_0$ replaces the last term by $Dg(Dn_0,Dn_0)-2g(Dn_0,D^2n_0)$. One term $g(Dn_0,D^2n_0)$ is left over, and Eq.~\eqref{eq:b} with $p=D^2n_0$ turns it into $Df(D^2n_0)-f(D^3n_0)$. The terms in $D^3n_0$ cancel, and with Eq.~\eqref{eq:second} I obtain
\begin{equation}
-6v_3=D\big[f(D^2n_0)+g(Dn_0,Dn_0)\big]=D^3v_0.
\end{equation}
Thus $v_k=(-1)^kD^kv_0/k!$ for $k=1,2,3$, and these are the Taylor terms of $v_0(\mathbf r-\mathbf X)$.

The Hartree potential $v_H$ is linear in the density, and its kernel depends on $\mathbf r-\mathbf r_1$ alone. A change of integration variable shows that it too is carried along with the density. Writing $w_0=v_H[n_0]+v_0$, I conclude that the trial density generates the potential $w_0(\mathbf r-\mathbf X)$ through third order.

\section*{Self-consistency and the vanishing of $\beta$ and $\gamma$}

It remains to show that this potential returns the trial density. The ground-state orbitals obey $[-\tfrac12\nabla^2+\tfrac12\omega_0^2r^2+w_0]\phi_m=\varepsilon_m\phi_m$. The equation to be solved is
\begin{equation}
i\partial_t\psi_m=\Big[-\tfrac12\nabla^2+\tfrac12\omega_0^2r^2+\mathbf E\cdot\mathbf r+w_0(\mathbf r-\mathbf X)\Big]\psi_m.
\label{eq:ks}
\end{equation}
I try a displaced orbital with a uniform velocity and a time-dependent phase:
\begin{equation}
\psi_m=e^{i[\dot{\mathbf X}\cdot\mathbf r-\varepsilon_mt-\theta(t)]}\,\phi_m(\mathbf r-\mathbf X).
\end{equation}
With the exponential divided out, the left side of Eq.~\eqref{eq:ks} is
\begin{equation}
\big[\varepsilon_m+\dot\theta-\ddot{\mathbf X}\cdot\mathbf r-i\dot{\mathbf X}\cdot\nabla\big]\phi_m(\mathbf r-\mathbf X).
\end{equation}
On the right side I use $r^2=|\mathbf r-\mathbf X|^2+2\mathbf X\cdot\mathbf r-X^2$ and the ground-state equation at the point $\mathbf r-\mathbf X$. This leaves
\begin{equation}
\big[\varepsilon_m+\tfrac12|\dot{\mathbf X}|^2-\tfrac12\omega_0^2X^2+(\omega_0^2\mathbf X+\mathbf E)\cdot\mathbf r-i\dot{\mathbf X}\cdot\nabla\big]\phi_m(\mathbf r-\mathbf X).
\end{equation}
The gradient terms agree. The terms linear in $\mathbf r$ agree by Eq.~\eqref{eq:X}, and the rest agree if I choose $\dot\theta=\tfrac12|\dot{\mathbf X}|^2-\tfrac12\omega_0^2X^2$. The parabolic form of the well is what makes this work: displacing it adds a term linear in $\mathbf r$ and a constant, and nothing else.

The phases drop out of $|\psi_m|^2$, so the orbitals reproduce $n_0(\mathbf r-\mathbf X)$. The trial density is self-consistent through third order, and by the fourth assumption it is the response. Its dipole at order $k$ follows from $k$ integrations by parts:
\begin{equation}
\boldsymbol\mu_k=-\int\mathbf r\,n_k\,d\mathbf r=-\frac1{k!}\int n_0\,D^k\mathbf r\,d\mathbf r.
\end{equation}
Since $D\mathbf r=\mathbf X$ and $D^2\mathbf r=0$, I find $\boldsymbol\mu_1=-N\mathbf X$ and $\boldsymbol\mu_2=\boldsymbol\mu_3=0$. The density has second- and third-order parts, but they carry no dipole.

The Kohn--Sham response therefore reproduces Eq.~\eqref{eq:result} for any functional that meets the four assumptions. Both $\beta$ and $\gamma$ vanish for every $\eta>0$, so their limits vanish at all real frequencies. The second-order step used the constraints on $f_{xc}$ and $g_{xc}$; the third-order step used the constraint on $h_{xc}$ as well.

\section*{What remains when a kernel is omitted}

To see what each kernel contributes, I apply Ehrenfest's theorem to the Kohn--Sham orbitals. Let $\mathbf Y=N^{-1}\int\mathbf r\,n\,d\mathbf r$. The net Hartree force vanishes because its integrand is antisymmetric in the two positions, so
\begin{equation}
N\big(\ddot{\mathbf Y}+\omega_0^2\mathbf Y+\mathbf E\big)=\mathbf F,\qquad\mathbf F=\int v_{xc}\nabla n\,d\mathbf r.
\label{eq:Y}
\end{equation}
With the full potential, Eq.~\eqref{eq:zf} gives $\mathbf F=0$ and I recover Eq.~\eqref{eq:X}. If the potential is changed to $v_{xc}[n]+\Delta v$, the first part still exerts no net force, and $\mathbf F=\int\Delta v\,\nabla n\,d\mathbf r$. At the lowest order in which $\Delta v$ appears, I may replace $n$ by $n_0$ in this integral, and the lower orders of the density are unchanged.

I now take the field along $z$, write $X$ for the $z$ component of $\mathbf X$, and denote $\partial_z$ by a prime, so that $n_1=-Xn_0'$. By Eq.~\eqref{eq:Y}, a component of the force at frequency $\omega_\sigma$ adds $-\chi(\omega_\sigma)F_z$ to the dipole.

Omitting $g_{xc}$ means $\Delta v=-\tfrac12X^2g(n_0',n_0')$ at second order. The force is $F_z=-\tfrac12K_gX^2$, and Eqs.~\eqref{eq:chi} and \eqref{eq:mu} give
\begin{equation}
\beta_{zzz}^{\text{no }g}=K_g\,\chi(\omega_\sigma)\chi(\omega_1)\chi(\omega_2),\qquad K_g=\int n_0'\,g(n_0',n_0')\,d\mathbf r.
\end{equation}
If $n_0$ and the functional are invariant under inversion, $g_{xc}$ is even under inversion of all its arguments, while the three factors $n_0'$ are odd. Then $K_g=0$, and a vanishing $\beta$ does not test $g_{xc}$. For such a density I use the pointwise relation~\eqref{eq:second} as the test.

Keeping $g_{xc}$ but omitting $h_{xc}$ means $\Delta v=\tfrac16X^3h(n_0',n_0',n_0')$ at third order. The force is $F_z=\tfrac16K_hX^3$. The minus sign of the dipole cancels that of $X^3$ from Eq.~\eqref{eq:chi}, and
\begin{equation}
\gamma_{zzzz}^{\text{no }h}=K_h\,\chi(\omega_\sigma)\chi(\omega_1)\chi(\omega_2)\chi(\omega_3),\qquad K_h=\int n_0'\,h(n_0',n_0',n_0')\,d\mathbf r.
\label{eq:spur}
\end{equation}
This integral has four odd factors, so inversion symmetry does not remove it.

\section*{Explicit check with LDA exchange}

In the local density approximation (LDA) the exchange energy is
\begin{equation}
E_x=\int e(n)\,d\mathbf r,\qquad e(n)=-Cn^{4/3},\qquad C=\frac34\Big(\frac3\pi\Big)^{1/3}.
\end{equation}
I leave out correlation and require $n_0>0$. The derivatives $e_k=d^ke/dn^k$ are
\begin{equation}
e_1=-\tfrac43Cn^{1/3},\quad e_2=-\tfrac49Cn^{-2/3},\quad e_3=\tfrac8{27}Cn^{-5/3},\quad e_4=-\tfrac{40}{81}Cn^{-8/3}.
\end{equation}
With these evaluated at $n_0(\mathbf r)$, the potential is $v_0=e_1$ and the kernels are
\begin{equation}
f_x=e_2\,\delta(\mathbf r-\mathbf r_1),\qquad g_x=e_3\,\delta(\mathbf r-\mathbf r_1)\,\delta(\mathbf r-\mathbf r_2),
\end{equation}
while $h_x$ is $e_4$ times three delta functions.

The left side of Eq.~\eqref{eq:cg} is $e_3\nabla n_0\,\delta(\mathbf r-\mathbf r_1)$. On the right side, $\nabla+\nabla_1$ annihilates any function of $\mathbf r-\mathbf r_1$, the delta function included, so it acts on the prefactor:
\begin{equation}
(\nabla+\nabla_1)f_x=-\tfrac49C\,\nabla\big(n_0^{-2/3}\big)\,\delta(\mathbf r-\mathbf r_1)=\tfrac8{27}Cn_0^{-5/3}\,\nabla n_0\,\delta(\mathbf r-\mathbf r_1).
\end{equation}
The two sides agree. In the same way Eqs.~\eqref{eq:cf} and \eqref{eq:ch} reduce to the chain rules $\nabla e_1=e_2\nabla n_0$ and $\nabla e_3=e_4\nabla n_0$. Moreover $K_h=\int e_4\,(n_0')^4\,d\mathbf r$ is negative because $e_4<0$. With LDA exchange, omitting $h_x$ therefore produces a nonzero $\gamma$ even though $g_x$ obeys its constraint.

To follow the third-order cancellation term by term, I insert in $F_z=\int v_{xc}\,n'\,d\mathbf r$ the expansions
\begin{equation}
\begin{aligned}
v_{xc}&=e_1+e_2\,\delta n+\tfrac12e_3\,\delta n^2+\tfrac16e_4\,\delta n^3+\dots,\\
\delta n&=-Xn_0'+\tfrac12X^2n_0''-\tfrac16X^3n_0'''+\dots,
\end{aligned}
\end{equation}
with $n'=n_0'+\delta n'$. The coefficient of $X^3$ is a sum of four terms, one from the ground-state potential and one from each kernel:
\begin{equation}
\begin{aligned}
F_v&=-\tfrac16\int e_1\,n_0''''\,d\mathbf r,&
F_f&=-\int e_2\big[\tfrac23n_0'n_0'''+\tfrac12(n_0'')^2\big]d\mathbf r,\\
F_g&=-\int e_3\,(n_0')^2n_0''\,d\mathbf r,&
F_h&=-\tfrac16\int e_4\,(n_0')^4\,d\mathbf r.
\end{aligned}
\label{eq:four}
\end{equation}
Equation~\eqref{eq:zf} requires their sum to vanish, and $K_h=-6F_h$.

\section*{Numerical illustration}

I take two electrons in one orbital, in a well of assumed frequency $\omega_0=0.5$. As an assumed model for the ground-state density I use the Gaussian
\begin{equation}
n_0=\frac{2}{\pi^{3/2}\ell^3}\,e^{-r^2/\ell^2}.
\end{equation}
The kernel identities apply to it as they stand, since they hold at any density. The values of $\gamma$ below are those of Eq.~\eqref{eq:spur} with this model density in place of the self-consistent one.

I fix $\ell$ by minimizing the sum of the kinetic, well, Hartree and exchange energies,
\begin{equation}
W(\ell)=\frac{3}{2\ell^2}+\frac32\omega_0^2\ell^2+\frac{2\sqrt{2/\pi}}{\ell}-\frac A\ell,\qquad A=\frac{2^{4/3}C}{\sqrt\pi}\Big(\frac34\Big)^{3/2}.
\end{equation}
The condition $dW/d\ell=0$ reads $3\omega_0^2\ell^4-(2\sqrt{2/\pi}-A)\ell-3=0$. Its coefficients change sign once, so it has one positive root, $\ell=1.558$. The exchange energy is then $E_x=-A/\ell=-0.4376$.

With $s=z/\ell$, the first four $z$ derivatives of $n_0$ are $n_0/\ell^k$, for $k=1$ to $4$, times
\begin{equation}
-2s,\qquad4s^2-2,\qquad12s-8s^3,\qquad16s^4-48s^2+12.
\end{equation}
For the second-order test I use $e_2n_0=v_0/3$ and $e_3n_0^2=-2v_0/9$. The two terms on the left of Eq.~\eqref{eq:second}, divided by $X^2$, become
\begin{equation}
e_2n_0''=\frac{v_0}{\ell^2}\Big(\frac43s^2-\frac23\Big),\qquad e_3(n_0')^2=-\frac{v_0}{\ell^2}\,\frac89s^2.
\end{equation}
Differentiating $v_0\propto e^{-s^2/3}$ directly gives $v_0''=(v_0/\ell^2)(\tfrac49s^2-\tfrac23)$, which is their sum. On the axis at $z=\ell$ the $f_x$ term is $-0.08834$ and the $g_x$ term is $0.11779$, adding to $v_0''=0.02945$. Without $g_x$, the second-order potential of the displaced density would have the wrong sign at this point.

For the third-order test, each integrand in Eq.~\eqref{eq:four} is $e(n_0)$ times a polynomial in $s$, because $e_kn_0^k/e$ equals $\tfrac43$, $\tfrac49$, $-\tfrac8{27}$ and $\tfrac{40}{81}$ for $k=1$ to $4$. The normalized weight $e(n_0)/E_x$ is proportional to $e^{-4s^2/3}$, so $\langle s^2\rangle=\tfrac38$ and $\langle s^4\rangle=\tfrac{27}{64}$. I find
\begin{equation}
\begin{aligned}
F_v&=-\tfrac29\big\langle16s^4-48s^2+12\big\rangle\frac{E_x}{\ell^4}=-\frac16\frac{E_x}{\ell^4}=0.012364,\\
F_f&=-\tfrac49\big\langle\tfrac{56}3s^4-24s^2+2\big\rangle\frac{E_x}{\ell^4}=-\frac7{18}\frac{E_x}{\ell^4}=0.028850,\\
F_g&=\tfrac8{27}\big\langle16s^4-8s^2\big\rangle\frac{E_x}{\ell^4}=\frac{10}9\frac{E_x}{\ell^4}=-0.082429,\\
F_h&=-\tfrac16\cdot\tfrac{40}{81}\big\langle16s^4\big\rangle\frac{E_x}{\ell^4}=-\frac59\frac{E_x}{\ell^4}=0.041215.
\end{aligned}
\end{equation}
The four fractions add to zero, as Eq.~\eqref{eq:zf} requires.

Omitting $h_x$ leaves $K_h=\tfrac{10}{3}E_x/\ell^4=-0.247$. Equation~\eqref{eq:spur} then gives a spurious static hyperpolarizability $K_h/\omega_0^8=-63.3$, and for third-harmonic generation at $\omega=0.1$ it gives $K_h\,\chi(3\omega)\chi(\omega)^3=-112$, both in atomic units. With $f_x$, $g_x$ and $h_x$ all kept, the net force cancels, $\beta=\gamma=0$, and the dipole is that of the linear polarizability, $\alpha(0)=8$ for the static field and $\alpha(\omega)=8.33$ at $\omega=0.1$.